# Why Chemically Active Magnesium Gives Few Holes in Gallium Nitride

Q: I implanted magnesium into gallium nitride and annealed it. Suppose all the Mg sits on gallium sites and carries no hydrogen. Why might I still measure far fewer holes than Mg atoms?

A: Because chemical activation and thermal ionization are different things. A Mg atom on a gallium site has one valence electron fewer than the gallium it replaces. It can accept an electron from the valence band, become negative, and leave a free hole behind. It can also keep that hole bound nearby and stay neutral. Annealing decides how many atoms are able to act as acceptors; temperature, acceptor depth and charge neutrality decide how many of them are ionized.

Let $N_A$ be the density of active acceptors, $N_A^-$ the ionized part and $N_A^0$ the neutral part. Mg that is off-site or tied up with hydrogen is left out of $N_A$. The depth $E_A$ is the energy needed to free a bound hole to the valence-band edge.

Q: Then is the ionized fraction simply $e^{-E_A/k_BT}$?

A: No. That factor compares one bound state with one free state at the band edge. A free hole has many band states available, and the holes already present can be recaptured. We have to count both.

I use atomic units in the algebra, so $\hbar=m_e=e=1$, and write $T$ for $k_BT$. Hole energies $\epsilon$ are measured downward from the valence edge. The hole chemical potential divided by $T$ is $\eta$. For dilute holes a band state has mean occupation

$$
\frac{1}{e^{\epsilon/T-\eta}+1}\simeq e^{\eta-\epsilon/T}.
$$

For one band, one spin and mass $m$, $\epsilon=k^2/(2m)$. The number of states per volume, weighted by $e^{-\epsilon/T}$, is a product of three equal Gaussian integrals:

$$
\int\!\frac{d^3k}{(2\pi)^3}e^{-k^2/(2mT)}
=\left[\frac{\sqrt{2\pi mT}}{2\pi}\right]^3
=\left(\frac{mT}{2\pi}\right)^{3/2}.
$$

I treat the two uppermost valence bands as equal. With two spins each, they give four such contributions:

$$
N_v=4\left(\frac{mT}{2\pi}\right)^{3/2},\qquad p=N_v e^\eta .
$$

Here $p$ is the free-hole density and $N_v$ the effective density of valence states.

Q: And the acceptor?

A: Assume that it is isolated and holds at most one hole. It has one ionized configuration, with weight 1. It has $g$ neutral configurations, each with a hole of energy $-E_A$ and weight $e^{\eta+E_A/T}$. The ratio of neutral to ionized acceptors is therefore

$$
\frac{N_A^0}{N_A^-}=g e^{\eta+E_A/T}
=\frac{g p}{N_v}e^{E_A/T},
$$

where the last step uses $e^\eta=p/N_v$. Define

$$
K=\frac{N_v}{g}e^{-E_A/T}.
$$

Then $N_A^0/N_A^-=p/K$. At $p=K$ half the acceptors are neutral; at larger $p$, recapture leaves most of them neutral.

For a bound state built from the same two bands and two spins, $g=4$. The two factors of four cancel, leaving $K=(mT/2\pi)^{3/2}e^{-E_A/T}$.

Q: Where does charge neutrality enter?

A: It fixes $p$. Let $N_D$ be the density of positive charge from ionized donors, such as damage left by the implant. A defect with charge $+2$ counts twice. I take $N_D<N_A$ and neglect free electrons. Neutrality says

$$
p+N_D=N_A^-.
$$

Since $N_A=N_A^-+N_A^0=N_A^-(1+p/K)$, we have $N_A^-=N_AK/(K+p)$. Multiplying the neutrality equation by $K+p$ gives

$$
(p+N_D)(p+K)=N_AK,
$$

$$
p^2+(N_D+K)p-K(N_A-N_D)=0.
$$

The product of the roots is negative, so one root is positive. Write $b=N_D+K$ and $c=K(N_A-N_D)$. Then

$$
p=\frac{-b+\sqrt{b^2+4c}}{2}
=\frac{2c}{b+\sqrt{b^2+4c}} .
$$

The second form follows on multiplying top and bottom by $b+\sqrt{b^2+4c}$. It avoids subtracting two nearly equal numbers when donors are plentiful.

Without donors, let $x=p/N_A$. Here $x$ is both the ionized fraction and the number of free holes per acceptor. The quadratic becomes $p^2=K(N_A-p)$, or

$$
\frac{x^2}{1-x}=\frac{K}{N_A}.
$$

Q: Put in numbers for a layer I might make.

A: Take a uniform layer 200 nm thick at 300 K, with $N_A=10^{19}\ \mathrm{cm^{-3}}$ and $E_A=0.20$ eV. I use a band mass of one electron mass. These are rough working values, and the depth is meant as the effective one at this doping.

At 300 K, $T=0.02585$ eV, and the band count gives $N_v=5.02\times10^{19}\ \mathrm{cm^{-3}}$. The Boltzmann factor is $4.37\times10^{-4}$, so

$$
K=\frac{5.02\times10^{19}}{4}(4.37\times10^{-4})
=5.48\times10^{15}\ \mathrm{cm^{-3}}.
$$

Thus $\kappa=K/N_A=5.48\times10^{-4}$. Solving $x^2+\kappa x-\kappa=0$ gives

$$
x=\frac{-\kappa+\sqrt{\kappa^2+4\kappa}}{2}
=\frac{-0.00055+0.04682}{2}=0.0231 .
$$

About 2.3% of the active Mg is ionized, and $p=2.3\times10^{17}\ \mathrm{cm^{-3}}$. The other 97.7% is still chemically active; it is neutral.

The Fermi level gives the same picture. It lies $T\ln(N_v/p)=0.139$ eV above the valence edge, while the acceptor level lies at 0.200 eV. Most acceptor levels have therefore not taken an electron from the valence band.

Q: Does that result depend on using a chemical potential for a fixed number of holes?

A: I tested that separately. For one million acceptors, the fixed number of holes was divided between acceptors and band in every possible way, and each division was weighted by its number of arrangements and its energy. The mean free-hole density agreed with the formula to within 0.1%, both without donors and with $10^{18}\ \mathrm{cm^{-3}}$ donor charges.

Q: How do I know that depth is the cause, rather than the factor $g$ or the band mass?

A: Change one quantity and hold the others fixed. In the donor-free layer, reducing the depth from 0.20 to 0.045 eV raises the ionized fraction from 2.3% to 37%, a factor of 16. Reducing $g$ from 4 to 2, with $N_v$ fixed, raises $p$ by a factor of 1.41. Varying the band mass from 0.75 to 1.50 at fixed depth moves the fraction from 1.9% to 3.1%. Among these changes, depth has by far the largest effect.

The shallow case is a comparison within the isolated-acceptor model. It is not a prediction for a real shallow acceptor at this doping. At 0.045 eV the overlap measure used below is 0.20, close to the metallic limit of about one quarter, and the screening estimate used below gives about 0.10 eV, more than the depth itself.

Q: In this model even the shallow one is not fully ionized. What does "deep" mean, then?

A: It depends on doping as well as temperature. Put $x=1/2$ in the donor-free equation. The left side is $(1/4)/(1/2)=1/2$, so half ionization requires $K=N_A/2$. Hence

$$
\frac{N_v}{g}e^{-E_{1/2}/T}=\frac{N_A}{2},
\qquad
E_{1/2}=T\ln\frac{2N_v}{gN_A}.
$$

For this layer $E_{1/2}=0.024$ eV. A depth of 0.045 eV is above that, and 0.20 eV is far above it. A level as shallow as 0.024 eV has an overlap measure of 0.27 at this doping, beyond the limit of isolated acceptors, so $E_{1/2}$ here is only a yardstick within the model.

At weak ionization $1-x\simeq1$, so

$$
x\simeq\sqrt{K/N_A},\qquad p\simeq\sqrt{KN_A}.
$$

More Mg gives more holes but a smaller ionized fraction. At fixed depth and without donors, the full equation gives 21% at $10^{17}$, 7.1% at $10^{18}$, 2.3% at $10^{19}$ and 0.74% at $10^{20}\ \mathrm{cm^{-3}}$. The last value extends the isolated-acceptor model to a doping where its assumptions are less secure.

Q: Why is the Mg level deep in the first place?

A: Part of the answer is the ordinary Coulomb attraction between a fairly heavy hole and a negative ion. Let $\varepsilon$ be the relative permittivity. For the trial state $\psi=e^{-r/a}$,

$$
-\frac{1}{2m}\left(\psi''+\frac{2}{r}\psi'\right)-\frac{\psi}{\varepsilon r}
=\left[-\frac{1}{2ma^2}+\frac{1}{mar}-\frac{1}{\varepsilon r}\right]\psi .
$$

The two $1/r$ terms cancel if $a=\varepsilon/m$. The state is then a solution with energy $-1/(2ma^2)$, so the hydrogenic depth is

$$
E_H=\frac{m}{2\varepsilon^2}.
$$

A large mass and a small permittivity both deepen the level. With $m=1$ and $\varepsilon=9.5$, $E_H=0.151$ eV. This is 0.05 eV short of the assumed depth, but the comparison is rough. $E_H$ refers to a lone acceptor, while 0.20 eV is the effective depth at this doping, and masses from 0.75 to 1.50 move $E_H$ from 0.11 to 0.23 eV. Forces close to the Mg atom, local lattice distortion and the crude single mass could all contribute; this calculation does not separate them.

Q: My implanted layer surely has some donors. What do they do?

A: They reduce the holes but increase the ionized fraction. Each donor charge supplies an electron that can fill an acceptor without creating a free hole. The ionized fraction is $(p+N_D)/N_A$, whereas the hole yield is $p/N_A$.

Add $N_D=10^{18}\ \mathrm{cm^{-3}}$, one tenth of the active Mg, and keep everything else fixed. In units of $10^{18}\ \mathrm{cm^{-3}}$, $b=1.00548$ and $c=0.00548\times9=0.04932$. Therefore

$$
p=\frac{2(0.04932)}{1.00548+\sqrt{1.00548^2+4(0.04932)}}
=0.0469,
$$

or $4.7\times10^{16}\ \mathrm{cm^{-3}}$. The yield falls to 0.47%, a loss by a factor of 4.9, while the ionized fraction rises to 10.5%. Most of the negative acceptors now balance donors rather than free holes.

When $N_D$ is much larger than both $p$ and $K$, we may replace $(p+N_D)(p+K)$ by $N_D(p+K)$. Then $N_Dp\simeq K(N_A-N_D)$, and

$$
p\simeq K\frac{N_A-N_D}{N_D}.
$$

This gives $4.9\times10^{16}\ \mathrm{cm^{-3}}$, about 5% above the full result. A low hole density alone therefore cannot tell you whether the acceptor is deep, the material is compensated, or too little Mg was activated.

Q: Could a temperature sweep separate these causes?

A: It can help, if $E_A$, $N_A$ and $N_D$ stay constant during the sweep. First rewrite the neutrality result. Because $N_A^0=N_A-N_D-p$ and $N_A^-=p+N_D$,

$$
\frac{p(p+N_D)}{N_A-N_D-p}=K.
$$

Take logarithms and differentiate:

$$
d\ln p\left[1+\frac{p}{p+N_D}+\frac{p}{N_A-N_D-p}\right]=d\ln K.
$$

Call the bracket $1/s$. Since $K\propto T^{3/2}e^{-E_A/T}$ and $d(-1/T)=dT/T^2$,

$$
\frac{d\ln K}{d(-1/T)}=E_A+\frac{3T}{2},
\qquad
E_{\rm app}=\frac{d\ln p}{d(-1/T)}
=s\left(E_A+\frac{3T}{2}\right).
$$

Without donors and at weak ionization, $s\simeq1/2$. With $N_D\gg p$ and $p\ll N_A-N_D$, $s\simeq1$. For the two layers here the apparent activation energies at 300 K are 0.118 and 0.227 eV, although both have the same 0.20 eV acceptor. The term $3T/2$ comes from the growth of $N_v$ with temperature. A slope of $\ln p$ is not by itself the acceptor depth. The depth itself may also change with temperature: the rough screening estimate below, applied at each temperature, would move the two slopes to about 0.14 and 0.18 eV.

Q: What would a resistance measurement show?

A: Assume a hole mobility $\mu=10\ \mathrm{cm^2/Vs}$ in both cases. Restoring the elementary charge $e$, the resistivity is $\rho=1/(ep\mu)$. Without donors,

$$
\rho=\frac{1}{(1.602\times10^{-19})(2.313\times10^{17})(10)}
=2.7\ \Omega\,\mathrm{cm}.
$$

Dividing by the thickness, $2.00\times10^{-5}$ cm, gives $1.35\times10^5$ ohm per square. With donors the values are 13 $\Omega\,$cm and $6.7\times10^5$ ohm per square. Added defects may also reduce mobility, an effect left out of this comparison.

Q: Does heating the device release the missing holes?

A: It releases more of them. At fixed depth and doping, the yield without donors rises from 2.3% at 300 K to 7.4% at 400 K and 15% at 500 K. With donors it rises from 0.47% to 3.7% and 10%. Resistance need not fall by the same factors, because mobility also changes with temperature.

Q: Which neglected effect worries you most?

A: Screening, if 0.20 eV is taken as the depth of a very dilute acceptor. Other charges rearrange around a freed hole and around the ion it leaves. That lowers the cost of separating them.

To estimate this, let a hole have a small potential energy $U$. Locally, $\eta$ becomes $\eta-U/T$. The charge density is $p+N_D-N_A^-$. We have $dp/d\eta=p$. With $y=N_A^0/N_A^-$, $N_A^-=N_A/(1+y)$ and $dy/d\eta=y$, so

$$
\frac{dN_A^-}{d\eta}=-\frac{N_Ay}{(1+y)^2}
=-\frac{N_A^-N_A^0}{N_A}.
$$

The induced charge density is consequently

$$
\delta\rho=-\frac{U}{T}n_s,\qquad
n_s=p+\frac{N_A^-N_A^0}{N_A}.
$$

Poisson's equation, $\nabla^2U=-4\pi\,\delta\rho/\varepsilon$, becomes $\nabla^2U=U/\lambda^2$ with

$$
\lambda=\sqrt{\frac{\varepsilon T}{4\pi n_s}}.
$$

Around a unit positive charge, $U=e^{-r/\lambda}/(\varepsilon r)$. Near the charge this is $1/(\varepsilon r)-1/(\varepsilon\lambda)$. The second term is the potential of the induced cloud. Building up the charge and its cloud together gives half that energy, $-1/(2\varepsilon\lambda)$. The free hole and the ion each contribute this amount, so the depth falls by $1/(\varepsilon\lambda)$.

A smaller depth increases $p$, which changes $\lambda$, so the calculation must be repeated until they agree. The resulting shifts are 0.041 eV without donors and 0.047 eV with them. The yields become about 5.0% and 2.4%. These shifts are 1.6 and 1.8 times $T$, whereas the derivation needs a small $U/T$. A sphere of radius $\lambda$ also holds only $4\pi\lambda^3n_s/3=\varepsilon\lambda T/3\simeq0.2$ responding charges, too few for a smooth cloud. The numbers show that screening could matter; they are not a correction to quote. If your 0.20 eV was inferred at this same doping, some or all of the shift is already in it and must not be applied twice.

Q: And the smaller effects?

A: For the donor-free layer, using Fermi statistics instead of the dilute approximation lowers $p$ by 0.08%. Electrons are negligible across the 3.4 eV gap. Including the four spatial states of the second hydrogenic shell lowers $p$ by 0.4%. The third shell would add about as much again, but its radius, 4.5 nm, already matches the 4.6 nm spacing of the acceptors, so the series cannot be continued. Placing three valence bands at 0, 0.005 and 0.025 eV, with equal masses and $g$ held at 4, raises it by 5%.

Overlap also deserves a check. Far from the ion, a state of depth $E_A$ decays over $1/\sqrt{2mE_A}=0.44$ nm. Multiplied by $N_A^{1/3}$, this is 0.094. It is well below the rough value of one quarter at which a bound-state band is expected to become metallic. Hopping between acceptors is still possible, but it is not transport by the free holes counted in $p$.

Q: My device has a junction. Does 2.3% ionization also set its depletion charge?

A: No. The fraction was calculated for neutral material. Suppose the bands near a surface bend so that a hole's energy rises by $V$. The local hole density falls to $pe^{-V/T}$, and therefore

$$
\frac{N_A^0}{N_A^-}=\frac{p}{K}e^{-V/T}.
$$

For $V=1$ eV this is tiny: practically every acceptor at the surface is ionized. In equilibrium, a deep acceptor can give few holes in the neutral layer and still contribute its full charge in depletion.

If all acceptors are ionized over a width $W$ and there are no donors, integrating Poisson's equation twice from the zero-field edge gives $V=2\pi N_AW^2/\varepsilon$, hence

$$
W=\sqrt{\frac{\varepsilon V}{2\pi N_A}}.
$$

At $V=1$ eV this is 10.2 nm. Integrating the actual charge gives an equivalent width of 9.7 nm. The difference comes from the edge, where acceptors are still mostly neutral until $V$ reaches $T\ln(p/K)\simeq0.10$ eV. Using 0.90 eV in the simple formula reduces its width by the factor $\sqrt{0.90}=0.95$, which accounts for the difference.

The surface field is 1.9 MV/cm. Tunnelling and breakdown at a contact or junction need a separate calculation; the neutral layer has no such built-in field. The equivalent charge width is about 5% of this 200 nm layer. The loss of free holes reaches deeper, because they thin out once $V$ exceeds $T$, while most acceptors are still neutral. It amounts to about 9% of the layer's holes, still a small change beside the effect of donors.

Q: How close is this model to a real implanted layer?

A: A depth near 0.2 eV, Mg around $10^{19}\ \mathrm{cm^{-3}}$, and a mobility around $10\ \mathrm{cm^2/Vs}$ are reasonable rough values for p-type GaN. The assumption I trust least after implantation is full activation with few donors. An implanted profile is also non-uniform, and residual damage can compensate much more than one tenth of the Mg. The model also spreads the fixed charge evenly. Real donors and ionized acceptors sit at random, so the potential varies from place to place; this is left out here. It grows with compensation, and a linear-screening estimate puts its rms size near $0.9T$ already at one tenth. In this model, that one tenth already lowers the yield from 2.3% to 0.47%; as $N_D$ approaches $N_A$, the holes disappear.

This affects what another anneal can achieve. If it doubles $N_A$ in a donor-free, weakly ionized layer at fixed depth, $p$ rises by a factor of about $\sqrt2$. If it instead removes all the donors from our compensated example, $p$ rises by a factor of 4.9 at a fixed depth of 0.20 eV; the rough screened yields, 5.0% and 2.4%, would give only about 2. Neither change makes the individual Mg acceptor shallow. The numerical output below lists the inputs and results for both layers.

## Computed results

```
Temperature 300 K; thermal energy 0.02585 eV
Active Mg 1.00e+19 cm^-3; depth 0.200 eV
Compensated case: donor charges 1.00e+18 cm^-3
Band mass 1.00 electron masses; band states 4; g 4
Relative permittivity 9.5; mobility 10 cm^2/Vs
Valence effective density Nv 5.019e+19 cm^-3
Boltzmann factor exp(-EA/T) 4.367e-04
Mass-action density K 5.479e+15 cm^-3; K/NA 5.479e-04
No donors: holes 2.313e+17 cm^-3; yield p/NA 2.313 %
No donors: ionized acceptor fraction 2.313 %
No donors: Fermi level above valence edge 0.1391 eV
No donors: resistivity 2.70 ohm cm
No donors: sheet resistance 1.349e+05 ohm/square
With donors: holes 4.686e+16 cm^-3; yield p/NA 0.469 %
With donors: ionized acceptor fraction 10.469 %
With donors: Fermi level above valence edge 0.1804 eV
With donors: resistivity 13.32 ohm cm
With donors: sheet resistance 6.660e+05 ohm/square
Layer thickness 200 nm, surface depletion not subtracted
Square-root limit, no donors: 2.341e+17 cm^-3
Strong-compensation limit: 4.931e+16 cm^-3
Half-ionization depth at this doping 0.0238 eV
Apparent activation, no donors 0.1180 eV
Apparent activation, with donors 0.2274 eV
Only depth changed to 0.045 eV: yield 37.18 %
Hole gain from that depth change 16.07 times
Only g changed to 2: hole gain 1.407 times
Only donors added: hole loss 4.94 times
No donors, Mg 1e+17 cm^-3: ionized 20.827 %
No donors, Mg 1e+18 cm^-3: ionized 7.133 %
No donors, Mg 1e+20 cm^-3: ionized 0.737 %
No donors, depth 0.15 eV: ionized 5.970 %
No donors, depth 0.17 eV: ionized 4.095 %
No donors, depth 0.23 eV: ionized 1.302 %
At 400 K: yield without donors 7.35 %, with donors 3.68 %
At 500 K: yield without donors 14.88 %, with donors 10.25 %
Hydrogenic acceptor depth 0.1508 eV
Fermi-statistics change in p, no donors -0.080 %
Electron density, no donors 3.71e-37 cm^-3 (gap 3.4 eV, mass 0.2)
Excited n=2 acceptor states: change in p -0.369 %
Bands at 0, 0.005, 0.025 eV: change in p 4.92 %
Band mass 0.75 to 1.50: ionized 1.87 to 3.12 %
Bound-hole radius 0.436 nm; NA^(1/3) radius 0.094
Screening length before depth shift, no donors: 5.45 nm
Rough screening shift, no donors: 0.0407 eV; shift/T 1.57; yield 5.01 %
Screening length before depth shift, with donors: 3.71 nm
Rough screening shift, with donors: 0.0474 eV; shift/T 1.84; yield 2.42 %
Depletion at 1.0 eV bending: simple 10.25 nm, full charge 9.73 nm
Surface field in that depletion layer 1.85 MV/cm
Ionized fraction at depleted surface 100.0000 %
```
